# Why valence CASSCF gives quartet nitrogen no isotropic hyperfine coupling

**Definitions and conventions**

The isotropic hyperfine coupling $A$ is defined by $\hat H=A\,\hat{\mathbf I}\cdot\hat{\mathbf S}$, with dimensionless nuclear spin $\mathbf I$ and electron spin $\mathbf S$. The electrons are non-relativistic and the nucleus is a point. The contact spin density is

$$\rho_s(0)=\rho_\alpha(0)-\rho_\beta(0),$$

taken in the component $M_S=S$. Orbitals are real. Densities are given in $a_0^{-3}$ and couplings as $A/h$ in MHz. The orbital algebra uses atomic units, while the coupling formula is in SI units.

CAS($n,m$) is the space of all distributions of $n$ electrons over $m$ active orbitals. CASSCF optimizes the orbitals together with the expansion in that space. For nitrogen, CAS(5,4) has 2s and the three 2p orbitals active, and 1s doubly occupied. The state is the quartet ground state $^4S$, with $S=3/2$ and odd parity.

**The belief and its appeal**

The belief is that a valence CASSCF wave function captures isotropic hyperfine coupling. It has a reasonable basis. The coupling measures unpaired spin, the unpaired electrons are valence electrons, and CASSCF treats these in a spin-pure way with all their configurations. If an unpaired electron occupies an orbital $\phi$ with s character at the nucleus, the valence wave function does contain a direct term $|\phi(0)|^2$.

The argument overlooks that the coupling samples the spin density at one point. Where the open shell has a node there, the direct term is absent, and what remains comes from small differences between the $\alpha$ and $\beta$ densities of nominally closed shells. Nitrogen is such a case.

**From spin density to coupling**

Let the electrons have a spherical magnetization $m(r)\hat{\mathbf z}$. Its current density is

$$\mathbf J=\nabla\times(m\hat{\mathbf z})=m'(r)\,\hat{\mathbf r}\times\hat{\mathbf z}.$$

The vector from a source point to the centre is $-\mathbf r$, so the Biot–Savart law gives

$$\mathbf B(0)=\frac{\mu_0}{4\pi}\int\frac{\mathbf J\times(-\hat{\mathbf r})}{r^2}\,d^3r .$$

Since $(\hat{\mathbf r}\times\hat{\mathbf z})\times(-\hat{\mathbf r})=\hat{\mathbf r}(\hat{\mathbf r}\cdot\hat{\mathbf z})-\hat{\mathbf z}$, whose $z$ component is $-\sin^2\theta$,

$$B_z(0)=-\frac{\mu_0}{4\pi}\,\frac{8\pi}{3}\int_0^\infty m'(r)\,dr=\frac23\mu_0\,m(0).$$

The factor $8\pi/3$ is the angular integral of $\sin^2\theta$, and $m$ vanishes at infinity.

For $M_S=S$ the magnetization is $m=-g_e\mu_B\rho_s/2$, with $g_e>0$; the minus sign reflects the electron's charge. Within the spin multiplet, the corresponding operator at the nucleus is $-g_e\mu_B\rho_s(0)\hat{\mathbf S}/(2S)$, which returns this value when $S_z=S$. The nuclear moment is $g_N\mu_N\hat{\mathbf I}$ and its energy is $-\boldsymbol\mu\cdot\mathbf B$. The two minus signs cancel:

$$\frac{A}{h}=\frac{2\mu_0}{3h}\,g_e\mu_B\,g_N\mu_N\,\frac{\rho_s(0)}{2S}.$$

An $S$ state has a spherical spin density and no orbital angular momentum, so this is its whole first-order magnetic hyperfine interaction in the present model. For $^{14}$N, $g_N$ is about 0.40. The program uses the input value 0.404; with it and $2S=3$, a contact density of $1\,a_0^{-3}$ corresponds to 107.8 MHz, the last digit holding only for that input.

**One configuration survives symmetry**

At $M_S=3/2$, the five active electrons are four $\alpha$ and one $\beta$. The $\alpha$ electrons fill all four orbitals, and the $\beta$ electron has four possible places. There are therefore four determinants.

If the $\beta$ electron is in 2s, the configuration is $2s^22p^3$. Its three p electrons make it odd, and the filled $\alpha$ p shell has $L=0$: this is $^4S$. If the $\beta$ electron is in a 2p orbital, the configuration is $2s\,2p^4$. It has even parity, and the three choices of orbital transform as the components of a vector: this is $^4P$. The Hamiltonian conserves parity, so the two sets cannot mix.

The $^4S$ wave function in CAS(5,4) is thus one determinant, and optimizing it is a restricted open-shell Hartree–Fock (ROHF) calculation. Its 1s and 2s orbitals each hold an $\alpha$ and a $\beta$ electron with the same spatial function, so they cancel in the spin density:

$$\rho_s(\mathbf r)=\sum_{t\in 2p}|\phi_t(\mathbf r)|^2,\qquad \rho_s(0)=0.$$

Optimization changes the radial form of the 2p orbitals, but an orbital with $l=1$ still vanishes at the nucleus. A larger one-electron basis cannot repair the result.

Adding only 1s to the active space does not help either. In CAS(7,5) there are five $\alpha$ and two $\beta$ electrons, and the $\alpha$ electrons fill all five orbitals. Odd parity requires zero or two $\beta$ electrons in 2p. With zero, the old configuration returns. With two, the antisymmetric product of two p orbitals has $L=1$, so the state is a $P$ state. The $^4S$ state is still one configuration. What is missing is a set of further orbitals that lets the $\alpha$ and $\beta$ densities of the s shells differ at the nucleus. Further s orbitals do this directly, because the closed shells can polarize into them; this mechanism is treated next. Orbitals of other symmetry can also contribute through correlation: the configuration $2s\,2p^3\,3d$, for example, has a $^4S$ component in which 2s is singly occupied.

**What the restricted orbitals leave out**

Let $i,j$ denote the closed orbitals 1s and 2s, and $a,b$ the virtual s orbitals. For spin $\sigma$ the Fock matrix is $F^\sigma=h+J[D]-\mathcal K[D^\sigma]$, where $D=D^\alpha+D^\beta$, $J$ is the Coulomb matrix and $\mathcal K$ the exchange matrix. Define

$$F=\tfrac12(F^\alpha+F^\beta),\qquad K=F^\beta-F^\alpha=\mathcal K[D^\alpha-D^\beta].$$

The second quantity is the exchange matrix of the open 2p shell.

ROHF is stationary when both spins rotate together, which requires $F_{ai}=0$. It follows that $F^\alpha_{ai}=-K_{ai}/2$ and $F^\beta_{ai}=+K_{ai}/2$. Each spin separately feels a force, and the restriction to common orbitals holds the two forces in balance.

Now release the restriction by an opposite rotation of the two spins. To second order, with the upper sign for $\alpha$,

$$\phi_i^{\alpha,\beta}=\phi_i\pm\sum_a x_{ai}\phi_a-\tfrac12\sum_{ja}x_{ai}x_{aj}\phi_j .$$

The last term preserves orthonormality. Because the half-filled 2p shell is spherical, $K$ connects s orbitals with s orbitals alone, so virtual orbitals of other symmetry are not driven. The density changes are

$$\Delta D^{\alpha,\beta}=\pm\Delta_1+\Delta_2,\qquad \Delta_1=\sum_{ai}x_{ai}\big(|a\rangle\langle i|+|i\rangle\langle a|\big),$$

$$\Delta_2=\sum_{iab}x_{ai}x_{bi}|a\rangle\langle b|-\sum_{ija}x_{ai}x_{aj}|i\rangle\langle j| .$$

The unrestricted energy is quadratic in the densities, so its change is

$$\Delta E=\sum_\sigma\mathrm{Tr}\,F^\sigma\Delta D^\sigma+\tfrac12\mathrm{Tr}\,\Delta D\,J[\Delta D]-\tfrac12\sum_\sigma\mathrm{Tr}\,\Delta D^\sigma\mathcal K[\Delta D^\sigma].$$

Its terms through second order are as follows.

- The first-order term is $\mathrm{Tr}(F^\alpha-F^\beta)\Delta_1=-2\sum_{ai}K_{ai}x_{ai}$.
- The Fock matrices with $\Delta_2$ give $2\,\mathrm{Tr}\,F\Delta_2=2\sum x_{ai}(F_{ab}\delta_{ij}-F_{ij}\delta_{ab})x_{bj}$.
- The Coulomb term vanishes, because $\pm\Delta_1$ cancel in the total density.
- The exchange term is the same for both spins and sums to $-\mathrm{Tr}\,\Delta_1\mathcal K[\Delta_1]=-2\sum x_{ai}[(ab|ij)+(aj|ib)]x_{bj}$. The factor 2 arises because each integral occurs twice when both halves of $\Delta_1$ are inserted.

Together, with $x$ and $K$ as vectors over the pairs $ai$,

$$\Delta E=-2K\cdot x+2x^{T}Hx,$$

$$H_{ai,bj}=F_{ab}\delta_{ij}-F_{ij}\delta_{ab}-(ab|ij)-(aj|ib).$$

Setting the derivative $-2K+4Hx$ to zero gives

$$x=\tfrac12H^{-1}K,\qquad \Delta E=-K\cdot x=-\tfrac12K^{T}H^{-1}K .$$

If $H$ is positive definite, any nonzero $K$ lowers the energy. If an eigenvalue of $H$ approaches zero and $K$ has a component along its eigenvector, $x$ grows without bound and the second-order treatment fails. Without an open shell, $K=0$ and this polarization vanishes.

The contact density follows from the difference of squares. The second-order terms are equal for the two spins and cancel, leaving

$$\rho_s(0)=\sum_i\rho_i,\qquad \rho_i=4\,\phi_i(0)\sum_a x_{ai}\phi_a(0).$$

The factor 4 is $2\times2$: one factor from the cross term of the square, the other from the opposite displacements of the spins.

This is a mean-field response restricted to opposite rotations of the s shells. It omits the coupled relaxation of the 2p orbitals and the spin-averaged relaxation of the s orbitals. Both enter at the same order, so this is not the complete linear response. Finite differences of the energy along a trial rotation confirm both $-2K\cdot x$ and the second derivative $4x^THx$.

**Two opposing shells**

The split into shells requires a choice of closed orbitals; here they diagonalize $F$ within the closed space. For nitrogen the response then gives

$$\rho_{1s}=-0.445,\qquad \rho_{2s}=+0.590,\qquad \rho_s(0)=+0.145\quad(a_0^{-3}).$$

The opposite signs are a result of the response calculation for this atom and basis; they are not derived here from a general argument.

The coupling is $0.145\times107.8\approx15.6$ MHz, whereas CASSCF(5,4) gives zero. The total is a small remainder of larger terms. A 10% change in the 2s part alone, $0.059\,a_0^{-3}$, would change the total by about 41%.

A full unrestricted Hartree–Fock (UHF) calculation includes the omitted relaxations and gives $0.178\,a_0^{-3}$, or 19.2 MHz. The response total is 19% below it, although the energy lowerings, 3.39 and 3.60 millihartree, differ by only 6% of the UHF value. A larger s,p basis raises the UHF density to $0.184\,a_0^{-3}$, a change of about 3%.

UHF is slightly spin contaminated, with $\langle S^2\rangle=3.758$ instead of 3.75. To show that the opposing signs do not depend on this, one can use configuration interaction (CI) with fixed ROHF orbitals. One s shell is frozen, while the other shares an active space with 2p and all virtual s orbitals of the basis. With 1s free the contact density is $-0.504\,a_0^{-3}$; with 2s free it is $+0.541\,a_0^{-3}$. Both states have $\langle S^2\rangle=3.75$ to the printed precision. These values should not be added as if they were parts of one wave function: each calculation also correlates its active electrons and leaves out the simultaneous response of the other shell.

**What belongs to a shell is partly a choice**

The total UHF density does not change when occupied orbitals of one spin are rotated among themselves. The shell contributions do. Suppose that, to first order, the occupied orbitals also mix oppositely for the two spins:

$$\phi_{1s}^{\alpha,\beta}=\phi_{1s}\pm c\,\phi_{2s},\qquad \phi_{2s}^{\alpha,\beta}=\phi_{2s}\mp c\,\phi_{1s}.$$

Taking the differences of squares shifts the 1s part by $+4c\,\phi_{1s}(0)\phi_{2s}(0)$ and the 2s part by the negative of this. The sum is unchanged.

Canonical UHF orbitals contain such mixing. Their parts are $-0.715$ and $+0.893\,a_0^{-3}$. If the occupied s orbitals of each spin are rotated to lie as close as possible to the ROHF orbitals, the parts become $-0.449$ and $+0.628\,a_0^{-3}$, near the response values. The shifts from aligned to canonical orbitals are $-0.265$ and $+0.265\,a_0^{-3}$. The opposition of signs holds in both descriptions, but the magnitude assigned to a shell has a meaning only after the orbitals have been specified.

**What a better calculation must contain**

Spin polarization explains how a nonzero coupling can arise from an open p shell, but it does not settle the size. Coupled cluster with single and double excitations on the UHF reference (UCCSD), evaluated with its unrelaxed density, gives $0.060\,a_0^{-3}$ and therefore 6.5 MHz. This is about one third of the UHF value in the same basis. The measured coupling is roughly 10 MHz, between the two.

The UCCSD number is not a converged prediction. It leaves out higher excitations, explicit orbital relaxation of the density and relativity, and the basis has two d shells and no higher angular functions. It does show that correlation is large on the scale of this small remainder.

The valence treatment can be amended in more than one way. One is to enlarge the active space with further s orbitals, into which 1s and 2s can both polarize, and with orbitals of higher angular momentum for correlation. Another is to keep the compact CASSCF reference and add its triplet response, as in the restricted–unrestricted approach; the equations above are a single-configuration form of that idea, limited to s rotations. Either way, the correlation treatment and the basis near the nucleus must be converged for the contact density itself. A converged CASSCF energy does not supply that evidence: here it is $-54.398828$ hartree, the same as ROHF because the wave function is the same, and the coupling is zero. The values quoted are collected in the numerical output below.

## Calculated quantities

```
central field / (mu0 M(0)), quadrature: 0.666667
nuclear g factor, rounded input: 0.404
A per unit contact density: 107.765 MHz a0^3
basis: 14 s, 7 p, 2 d shells; 45 functions
s exponents: 0.08 to 11921 a0^-2, ratio 2.5
p exponents: 0.10 to 24.4 a0^-2, ratio 2.5
d exponents: 0.5 and 1.6 a0^-2
ROHF energy: -54.398828 hartree
CASSCF(5,4) energy: -54.398828 hartree
CAS(5,4) determinants with M_S = 3/2: 4
weight of leading determinant: 1.00000000
gap to the three 4P roots: 0.4159 hartree
CASSCF contact density: 0.000000 a0^-3 (magnitude)
energy slope, finite difference: -0.200092 hartree
energy slope, formula: -0.200094 hartree
energy curvature, finite difference: 8.18977 hartree
energy curvature, formula: 8.18978 hartree
response energy lowering: 3.388 mhartree
UHF energy lowering: 3.596 mhartree
response 1s part: -0.4452 a0^-3
response 2s part: 0.5901 a0^-3
UHF aligned 1s part: -0.4493 a0^-3
UHF aligned 2s part: 0.6275 a0^-3
UHF canonical 1s part: -0.7147 a0^-3
UHF canonical 2s part: 0.8929 a0^-3
CI, only 1s free: -0.5037 a0^-3
CI, only 2s free: 0.5406 a0^-3
CI spin square: 3.75000, 3.75000 hbar^2
UHF spin square: 3.75786 hbar^2
response total contact density: 0.1450 a0^-3
response coupling A: 15.62 MHz
UHF total contact density: 0.1782 a0^-3
UHF coupling A: 19.21 MHz
UCCSD total contact density: 0.0600 a0^-3
UCCSD coupling A: 6.47 MHz
UHF, larger sp basis total contact density: 0.1842 a0^-3
UHF, larger sp basis coupling A: 19.85 MHz
```
